**Inverse conductivity against inverse cell length in a gray crystal**

The program examines the law 1/k(L) = 1/k_b + 4/(C v L), with k_b = C v Λ/3, where C is the heat capacity per volume, v the group speed, Λ the intrinsic mean free path, L the reservoir separation and k(L) the conductivity defined by the full reservoir temperature difference. It asserts that sampled competing free paths agree with the sum of inverse paths, and that a symbolic two-moment calculation with matched wall fluxes gives the same law. It solves the gray Boltzmann equation with discrete directions and asserts agreement with random phonon flights within 4.5 standard errors; at L/Λ = 16 the sampled crossing fraction lies about 2.7 standard errors above the solution. On the grid of lengths used, the law exceeds the Boltzmann conductivity by at most 3.4 %. A straight-line fit to Boltzmann values from 50 to 400 nm returns 99.96 W/(m K) for a bulk value of 100 W/(m K), with a slope 6 % above that of the law. The program also asserts that the mid-cell gradient gives nearly the bulk value at 100 and 400 nm. Extrapolation fails for very short cells (87.7 W/(m K)) and is 8 % low for two independent channels with different mean free paths (92.0 W/(m K)).

## Numerical verification

```python
"""
Result under test: for a gray crystal between two absorbing reservoirs,
    1/k(L) = 1/k_bulk + 4/(C v L),   k_bulk = C v mfp / 3,
when intrinsic and reservoir scattering rates are added.
C: heat capacity per volume, v: group speed, mfp: intrinsic mean free path,
L: reservoir separation, k(L) = heat flux * L / (reservoir temperature difference).
The law is compared with the gray Boltzmann equation, solved by discrete
directions with exact spatial modes, and with random phonon flights.
H = L/mfp is the reduced length; mu is the direction cosine.
"""
import numpy as np
import sympy as sp

rng = np.random.default_rng(12345)


def boltzmann_slab(H, n=24):
    """Return k/k_bulk from total temperature difference and from mid gradient.

    Reservoir temperatures are +1/2 and -1/2. The solution is
    a*(s - H/2 - mu) plus modes decaying away from each wall.
    """
    x, w = np.polynomial.legendre.leggauss(n)
    mu_half, w_half = (x + 1) / 2, w / 2
    mu = np.concatenate([-mu_half[::-1], mu_half])
    weight = np.concatenate([w_half[::-1], w_half])
    generator = (0.5 * np.outer(np.ones(2 * n), weight) - np.eye(2 * n)) / mu[:, None]
    eigenvalues, vectors = np.linalg.eig(generator)
    chosen = np.argsort(eigenvalues.real)[:n - 1]
    decay = -eigenvalues[chosen].real
    modes = vectors[:, chosen].real
    mirrored = modes[::-1]
    matrix = np.empty((n, n))
    matrix[:, 0] = -H / 2 - mu_half
    matrix[:, 1:] = modes[n:] - np.exp(-decay * H) * mirrored[n:]
    coefficients = np.linalg.solve(matrix, 0.5 * np.ones(n))
    a, b = coefficients[0], coefficients[1:]
    mode_temperature = 0.5 * weight @ modes
    mid_gradient = a - 2 * np.sum(b * decay * mode_temperature * np.exp(-decay * H / 2))
    return -a * H, a / mid_gradient


def flight_transmission(H, number):
    """Fraction of thermally emitted phonons that cross the slab."""
    position = np.zeros(number)
    direction = np.sqrt(rng.random(number))
    crossed = 0
    while position.size:
        position = position + direction * rng.exponential(size=position.size)
        crossed += np.count_nonzero(position >= H)
        position = position[(position > 0) & (position < H)]
        direction = 2 * rng.random(position.size) - 1
    return crossed / number


# Input parameters in SI units
C, v, mfp, delta_T = 2.0e6, 6000.0, 25e-9, 20.0
lengths = np.array([50e-9, 100e-9, 200e-9, 400e-9])
k_bulk = C * v * mfp / 3


def k_law(L):
    return 1 / (1 / k_bulk + 4 / (C * v * L))


print(f"heat capacity C = {C:.2e} J/(m^3 K)")
print(f"group speed v = {v:.0f} m/s")
print(f"intrinsic mean free path = {mfp*1e9:.1f} nm")
print(f"reservoir temperature difference = {delta_T:.1f} K")
print(f"bulk conductivity = {k_bulk:.3f} W/(m K)")
print(f"bulk resistivity = {1/k_bulk:.6f} m K/W")
print(f"law slope against 1/L = {4/(C*v):.4e} m^2 K/W")
print(f"law slope against 1/L_p, periodic cell = {8/(C*v):.4e} m^2 K/W")

# Competing random events: sampled mean path against added inverse paths
L_example = 100e-9
reservoir_path = 0.75 * L_example
samples = np.minimum(rng.exponential(mfp, 400000),
                     rng.exponential(reservoir_path, 400000))
effective_path = 1 / (1 / mfp + 1 / reservoir_path)
standard_error = samples.std() / np.sqrt(samples.size)
assert abs(samples.mean() - effective_path) < 5 * standard_error
assert abs(C * v * effective_path / 3 / k_law(L_example) - 1) < 1e-12
print(f"reservoir path at L=100 nm = {reservoir_path*1e9:.2f} nm")
print(f"effective path at L=100 nm = {effective_path*1e9:.3f} nm")
print(f"sampled effective path = {samples.mean()*1e9:.3f} nm")

# Two-moment distribution with incoming half-fluxes matched at both walls
q, Th, Tc, T0, TL, m = sp.symbols("q Th Tc T0 TL m", real=True)
Cs, vs, ls, Ls = sp.symbols("C v l L", positive=True)
hot_in = Cs * vs / 2 * sp.integrate(m * (T0 + 3 * q * m / (Cs * vs)), (m, 0, 1))
cold_in = Cs * vs / 2 * sp.integrate(-m * (TL + 3 * q * m / (Cs * vs)), (m, -1, 0))
solution = sp.solve([hot_in - Cs * vs * Th / 4, cold_in - Cs * vs * Tc / 4,
                     q * Ls - Cs * vs * ls / 3 * (T0 - TL)], [q, T0, TL], dict=True)[0]
inverse_k = (Th - Tc) / (solution[q] * Ls)
assert sp.simplify(inverse_k - 3 / (Cs * vs * ls) - 4 / (Cs * vs * Ls)) == 0

# Random flights against the Boltzmann solution
for H in (0.5, 4.0, 16.0):
    number = 300000
    sampled = flight_transmission(H, number)
    predicted = 4 * boltzmann_slab(H)[0] / (3 * H)
    error = np.sqrt(predicted * (1 - predicted) / number)
    assert abs(sampled - predicted) < 4.5 * error, (H, sampled, predicted)
    print(f"crossing fraction H={H:.1f}: flights {sampled:.4f}, "
          f"Boltzmann {predicted:.4f}, law {1/(1+0.75*H):.4f}")

# Angular convergence and size of the error of the additive law
for H in (0.1, 1.0, 16.0):
    assert abs(boltzmann_slab(H, 24)[0] / boltzmann_slab(H, 40)[0] - 1) < 1e-4
H_grid = np.geomspace(0.05, 50, 61)
ratio_grid = np.array([boltzmann_slab(H)[0] for H in H_grid])
law_error = 1 / (1 + 4 / (3 * H_grid)) / ratio_grid - 1
assert np.all(law_error > 0) and law_error.max() < 0.04
worst = np.argmax(law_error)
print(f"largest excess of law over Boltzmann k = {100*law_error[worst]:.2f} %")
print(f"reduced length H at largest excess = {H_grid[worst]:.2f}")
wall_numbers = {}
for H in (0.1, 1.0, 2.0, 4.0, 16.0, 32.0):
    wall_numbers[H] = H * (1 / boltzmann_slab(H)[0] - 1)
    print(f"wall coefficient delta at H={H:.1f} = {wall_numbers[H]:.4f}")
assert abs(wall_numbers[32.0] - wall_numbers[16.0]) < 1e-4
assert wall_numbers[32.0] > 4 / 3 + 0.05

# Worked lengths
k_boltzmann = np.array([k_bulk * boltzmann_slab(L / mfp)[0] for L in lengths])
for L, k_exact in zip(lengths, k_boltzmann):
    print(f"L={L*1e9:.0f} nm: law k={k_law(L):.3f}, Boltzmann k={k_exact:.3f} W/(m K)")
    print(f"  1/L={1e-9/L:.4f} 1/nm; 1/k law={1/k_law(L):.6f}, "
          f"Boltzmann={1/k_exact:.6f} m K/W")

flux_law = k_law(L_example) * delta_T / L_example
jump_law = 2 * flux_law / (C * v)
ratio_example, gradient_example = boltzmann_slab(L_example / mfp)
jump_boltzmann = delta_T * (1 - ratio_example) / 2
print(f"law heat flux at 100 nm = {flux_law:.4e} W/m^2")
print(f"Boltzmann heat flux at 100 nm = {k_bulk*ratio_example*delta_T/L_example:.4e} W/m^2")
print(f"two-moment jump per wall at 100 nm = {jump_law:.3f} K")
print(f"Boltzmann extrapolated jump per wall = {jump_boltzmann:.3f} K")

# Conductivity from the interior gradient
gradient_long = boltzmann_slab(400e-9 / mfp)[1]
assert abs(gradient_example - 1) < 0.02
assert abs(gradient_long - 1) < 1e-3
print(f"mid-gradient k at 100 nm = {k_bulk*gradient_example:.3f} W/(m K)")
print(f"mid-gradient k at 400 nm = {k_bulk*gradient_long:.3f} W/(m K)")

# Straight-line extrapolation of Boltzmann data
slope, intercept = np.polyfit(1 / lengths, 1 / k_boltzmann, 1)
assert abs(intercept * k_bulk - 1) < 2e-3
print(f"fit 50-400 nm: intercept = {intercept:.6f} m K/W")
print(f"fit 50-400 nm: bulk k = {1/intercept:.3f} W/(m K)")
print(f"fit 50-400 nm: slope = {slope:.4e} m^2 K/W")
print(f"fitted slope / law slope = {slope*C*v/4:.4f}")

short = np.array([2.5e-9, 5e-9])
k_short = np.array([k_bulk * boltzmann_slab(L / mfp)[0] for L in short])
short_intercept = np.polyfit(1 / short, 1 / k_short, 1)[1]
assert short_intercept * k_bulk > 1.05
print(f"line through 2.5 and 5 nm: bulk k = {1/short_intercept:.2f} W/(m K)")

# Two independent channels with the same total bulk conductivity
shares, paths = np.array([0.8, 0.2]), np.array([10e-9, 85e-9])
channel_bulk = C * shares * v * paths / 3
k_two = np.array([sum(kb * boltzmann_slab(L / p)[0]
                      for kb, p in zip(channel_bulk, paths)) for L in lengths])
local_slopes = np.diff(1 / k_two) / np.diff(1 / lengths)
assert np.all(np.diff(local_slopes) > 0)  # slope rises toward long cells
two_intercept = np.polyfit(1 / lengths, 1 / k_two, 1)[1]
assert 1 / two_intercept < 0.97 * channel_bulk.sum()
for share, path, kb in zip(shares, paths, channel_bulk):
    print(f"channel: C share {share:.1f}, path {path*1e9:.0f} nm, bulk k {kb:.2f} W/(m K)")
print(f"two channels: true bulk k = {channel_bulk.sum():.2f} W/(m K)")
print("two channels: k at 50,100,200,400 nm = "
      + ", ".join(f"{value:.2f}" for value in k_two) + " W/(m K)")
print(f"two channels: straight-line bulk k = {1/two_intercept:.2f} W/(m K)")

print("all tests passed")
```

Running it gives:

```
heat capacity C = 2.00e+06 J/(m^3 K)
group speed v = 6000 m/s
intrinsic mean free path = 25.0 nm
reservoir temperature difference = 20.0 K
bulk conductivity = 100.000 W/(m K)
bulk resistivity = 0.010000 m K/W
law slope against 1/L = 3.3333e-10 m^2 K/W
law slope against 1/L_p, periodic cell = 6.6667e-10 m^2 K/W
reservoir path at L=100 nm = 75.00 nm
effective path at L=100 nm = 18.750 nm
sampled effective path = 18.721 nm
crossing fraction H=0.5: flights 0.7039, Boltzmann 0.7042, law 0.7273
crossing fraction H=4.0: flights 0.2467, Boltzmann 0.2460, law 0.2500
crossing fraction H=16.0: flights 0.0778, Boltzmann 0.0765, law 0.0769
largest excess of law over Boltzmann k = 3.37 %
reduced length H at largest excess = 0.71
wall coefficient delta at H=0.1 = 1.3561
wall coefficient delta at H=1.0 = 1.4093
wall coefficient delta at H=2.0 = 1.4183
wall coefficient delta at H=4.0 = 1.4207
wall coefficient delta at H=16.0 = 1.4209
wall coefficient delta at H=32.0 = 1.4209
L=50 nm: law k=60.000, Boltzmann k=58.509 W/(m K)
  1/L=0.0200 1/nm; 1/k law=0.016667, Boltzmann=0.017091 m K/W
L=100 nm: law k=75.000, Boltzmann k=73.791 W/(m K)
  1/L=0.0100 1/nm; 1/k law=0.013333, Boltzmann=0.013552 m K/W
L=200 nm: law k=85.714, Boltzmann k=84.918 W/(m K)
  1/L=0.0050 1/nm; 1/k law=0.011667, Boltzmann=0.011776 m K/W
L=400 nm: law k=92.308, Boltzmann k=91.844 W/(m K)
  1/L=0.0025 1/nm; 1/k law=0.010833, Boltzmann=0.010888 m K/W
law heat flux at 100 nm = 1.5000e+10 W/m^2
Boltzmann heat flux at 100 nm = 1.4758e+10 W/m^2
two-moment jump per wall at 100 nm = 2.500 K
Boltzmann extrapolated jump per wall = 2.621 K
mid-gradient k at 100 nm = 99.277 W/(m K)
mid-gradient k at 400 nm = 100.000 W/(m K)
fit 50-400 nm: intercept = 0.010004 m K/W
fit 50-400 nm: bulk k = 99.961 W/(m K)
fit 50-400 nm: slope = 3.5445e-10 m^2 K/W
fitted slope / law slope = 1.0633
line through 2.5 and 5 nm: bulk k = 87.67 W/(m K)
channel: C share 0.8, path 10 nm, bulk k 32.00 W/(m K)
channel: C share 0.2, path 85 nm, bulk k 68.00 W/(m K)
two channels: true bulk k = 100.00 W/(m K)
two channels: k at 50,100,200,400 nm = 45.06, 58.92, 72.29, 83.13 W/(m K)
two channels: straight-line bulk k = 91.97 W/(m K)
all tests passed
```
